# Anderson-Pulay density mixing and its relation to GMRES and multisecant Broyden: test program

```python
# Result under test. Residual f(x) = b - A x, SPD metric W, preconditioner P.
# Untruncated Anderson-Pulay: alpha minimises |sum a_i f_i|_W with sum a_i = 1,
# xbar_k = sum a_i x_i, x_{k+1} = xbar_k + P sum a_i f_i.
# (A) xbar_k is the right-preconditioned GMRES iterate (residual r_k) while GMRES
#     has not stagnated; (B) after stagnation Anderson is stuck;
# (C) x_{k+1} = x_k - G_k f_k with the least-change multisecant Broyden-II matrix
#     G_k = -P + (dX + P dF)(dF^T W dF)^-1 dF^T W, also for nonlinear f.
# Example (Rydberg units): jellium background n0[1 + a cos(2 pi z/L)], LDA, x = even
# density harmonics on sqrt(2/L) cos(G z), A = 1 - chi0 (v + fxc), W = v = 8 pi/G^2.
import numpy as np, mpmath as mp
from scipy.optimize import brentq
from scipy.special import expit
from pyscf.dft import libxc
mp.mp.dps = 80
dot = np.dot
def tomp(a):
    a = np.asarray(a, float)
    return np.array([mp.mpf(float(v)) for v in a.ravel()], dtype=object).reshape(a.shape)
def tofl(a): return np.array(a, dtype=float)
def obj(rows): return np.array(rows, dtype=object)
def solve(M, r):
    s = mp.lu_solve(mp.matrix(M.tolist()), mp.matrix(list(r)))
    return obj([s[i] for i in range(len(r))])
def wnorm(u, W): return mp.sqrt(abs(dot(u, dot(W, u))))
def gap(u, v): return float(max(abs(t) for t in (u - v).ravel()))

def pulay(res, x0, P, W, K, betas=None):
    xs, fs, Wf, xbar, alphas = [x0], [], [], [], []
    for k in range(K + 1):
        fs.append(res(xs[k])); Wf.append(dot(W, fs[k]))
        M = tomp(np.ones((k + 2, k + 2))); M[-1, -1] = mp.mpf(0)
        M[:-1, :-1] = dot(obj(Wf), obj(fs).T)
        al = solve(M, tomp([0] * (k + 1) + [1]))[:-1]
        alphas.append(al); xbar.append(dot(al, obj(xs)))
        be = mp.mpf(1 if betas is None else betas[k])
        xs.append(xbar[k] + dot(P, dot(al, obj(fs))) * be)
    return xs, fs, xbar, alphas

def gmres(A, b, x0, P, W, K):
    r0 = b - dot(A, x0); n0_ = wnorm(r0, W)
    V = [r0 / n0_]; WV = [dot(W, V[0])]; APV = []; PV = []
    H = tomp(np.zeros((K + 1, K))); xs = [x0]
    for j in range(K):
        PV.append(dot(P, V[j])); w = dot(A, PV[j]); APV.append(w)
        for i in range(j + 1):
            H[i, j] = dot(WV[i], w); w = w - V[i] * H[i, j]
        H[j + 1, j] = wnorm(w, W)
        if j < K - 1:
            V.append(w / H[j + 1, j]); WV.append(dot(W, V[-1]))
        Hk = H[:j + 2, :j + 1]
        xs.append(x0 + dot(solve(dot(Hk.T, Hk), Hk[0] * n0_), obj(PV)))
    return xs, [b - dot(A, x) for x in xs], V, APV

def broyden(res, x0, P, W, K, mode):
    xs, fs, Gs = [x0], [], []
    G = -P; R, dF, WdF, q, Wq = [], [], [], [], []
    for k in range(K + 1):
        fs.append(res(xs[k]))
        if k > 0:
            dx, df = xs[k] - xs[k - 1], fs[k] - fs[k - 1]
            if mode == 'multi':
                R.append(dx + dot(P, df)); dF.append(df); WdF.append(dot(W, df))
                gi = mp.inverse(mp.matrix(dot(obj(WdF), obj(dF).T).tolist()))
                G = -P + dot(obj(R).T, dot(obj(gi.tolist()), obj(WdF)))
            else:
                u = df
                if mode == 'recursive':
                    for qi, wi in zip(q, Wq): u = u - qi * (dot(wi, u) / dot(wi, qi))
                q.append(u); Wq.append(dot(W, u))
                G = G + np.outer((dx - dot(G, df)) / dot(Wq[-1], df), Wq[-1])
        Gs.append(G); xs.append(xs[k] - dot(G, fs[k]))
    return xs, fs, Gs

TOL = 1e-25
def linear_checks(A, b, x0, P, W, K, probe):
    res = lambda x: b - dot(A, x)
    xs, fs, xb, al = pulay(res, x0, P, W, K)
    xg, rg, V, APV = gmres(A, b, x0, P, W, K)
    xm, _, Gm = broyden(res, x0, P, W, K, 'multi')
    xr, _, Gr = broyden(res, x0, P, W, K, 'recursive')
    xp, fp, _ = broyden(res, x0, P, W, K, 'plain')
    var = pulay(res, x0, P, W, K, [(0.07, 2.5, -0.6)[k % 3] for k in range(K + 1)])
    rn = [wnorm(r, W) for r in rg]
    assert all(rn[k + 1] < rn[k] for k in range(K))
    dev = [max(gap(xb[k], xg[k]) for k in range(K + 1)),
           max(gap(xs[k], xm[k]) for k in range(K + 2)),
           max(gap(var[2][k], xg[k]) for k in range(K + 1))]
    assert max(dev) < TOL and gap(var[0][2], xs[2]) > 1e-8
    for k in range(K):
        assert gap(fs[k + 1], rg[k] - dot(A, dot(P, rg[k]))) < TOL
        assert gap(xs[k + 1], xg[k] + dot(P, rg[k])) < TOL
    assert gap(Gm[K], Gr[K]) < TOL and gap(xm[K + 1], xr[K + 1]) < TOL
    assert gap(xp[2], xs[2]) < TOL and gap(xp[3], xs[3]) > 1e-8
    assert all(wnorm(fp[k], W) >= rn[k] * (1 - mp.mpf(TOL)) for k in range(K + 1))
    Y = obj(APV); WY = dot(Y, W)
    proj = dot(solve(dot(WY, Y.T), dot(WY, probe)), Y)
    assert gap(dot(A, dot(Gm[K], probe)), -proj - dot(A, dot(P, probe - proj))) < TOL
    return dict(xs=xs, fs=fs, xb=xb, al=al, xg=xg, rn=rn, V=V, G=Gm, xp=xp, fp=fp, dev=dev)

# ---- dense random case: Krylov span, monomial GMRES, termination, least change
rng = np.random.default_rng(3); n = 6
Ar = rng.normal(size=(n, n)); Pr = np.eye(n) + 0.3 * rng.normal(size=(n, n))
Z = rng.normal(size=(n, n)); Wr = Z @ Z.T + np.eye(n); Wr = (Wr + Wr.T) / 2
A6, P6, W6, b6, x6 = map(tomp, (Ar, Pr, Wr, rng.normal(size=n), rng.normal(size=n)))
o = linear_checks(A6, b6, x6, P6, W6, n, tomp(rng.normal(size=n)))
term = gap(dot(A6, o['xs'][n + 1]), b6)
assert term < TOL and gap(dot(A6, o['G'][n]), -tomp(np.eye(n))) < TOL
mono = [b6 - dot(A6, x6)]
for k in range(1, n):
    u = solve(P6, o['xs'][k] - x6)
    coef = [dot(v, dot(W6, u)) for v in o['V'][:k]]
    assert gap(u, dot(obj(coef), obj(o['V'][:k]))) < TOL and abs(coef[-1]) > 1e-8
    mono.append(dot(A6, dot(P6, mono[-1]))); Y = obj(mono[1:])
    c = solve(dot(dot(Y, W6), Y.T), dot(dot(Y, W6), mono[0]))
    assert abs(wnorm(mono[0] - dot(c, Y), W6) - o['rn'][k]) < TOL
dX = np.diff(tofl(o['xs'][:4]), axis=0).T; dF = np.diff(tofl(o['fs'][:4]), axis=0).T
Q = np.kron(np.eye(n), np.linalg.inv(Wr)); Cn = np.kron(np.eye(n), dF.T)
kkt = np.block([[Q, Cn.T], [Cn, np.zeros((3 * n, 3 * n))]])
E6 = np.linalg.solve(kkt, np.r_[np.zeros(n * n), (dX + Pr @ dF).ravel()])[:n * n]
kktdev = abs(E6.reshape(n, n) - Pr - tofl(o['G'][3])).max()
assert kktdev < 1e-8 * abs(E6).max()

# ---- stagnation at k = 2
As = np.array([[1, 1, 0, 1], [1, 1, 1, 0], [0, 1, 1, 1], [0, 0, 1, 1.]]); bs = np.eye(4)[0]
I4 = tomp(np.eye(4)); z4 = tomp(np.zeros(4))
xg4, rg4, _, _ = gmres(tomp(As), tomp(bs), z4, I4, I4, 4)
xs4, _, xb4, _ = pulay(lambda x: tomp(bs) - dot(tomp(As), x), z4, I4, I4, 2)
rn4 = [float(wnorm(r, I4)) for r in rg4]
assert gap(rg4[1], rg4[2]) < TOL and rn4[3] < rn4[2] - 1e-3 and rn4[4] < TOL
assert gap(xb4[2], xg4[2]) < TOL and gap(xs4[3], xs4[2]) < TOL
assert abs(dot(rg4[1], dot(tomp(As), rg4[1]))) < TOL
X = [np.zeros(4)]
for k in range(20):
    Xa = np.array(X); Fa = bs - Xa @ As.T; xb_ = Xa[0]
    if k: xb_ = Xa[0] + np.linalg.lstsq((Fa[1:] - Fa[0]).T, -Fa[0], rcond=1e-10)[0] @ (Xa[1:] - Xa[0])
    X.append(xb_ + (0.5 + 0.1 * k) * (bs - As @ xb_))
stuck = np.linalg.norm(bs - As @ xb_); assert abs(stuck - rn4[2]) < 1e-8

# ---- plane-wave model
rs, L, amp, T, Mw, Ng, beta, q0, bconst, K = 3.0, 60.0, 0.5, 0.02, 20, 96, 0.8, 0.9, 0.3, 10
n0 = 3 / (4 * np.pi * rs**3); z = np.arange(Ng) * L / Ng; dz = L / Ng
Gw = 2 * np.pi / L * np.arange(1, Mw + 1); G = 2 * np.pi / L * np.arange(1, 2 * Mw + 1)
Bw = np.c_[np.full(Ng, L**-0.5), np.sqrt(2 / L) * np.cos(np.outer(z, Gw)), np.sqrt(2 / L) * np.sin(np.outer(z, Gw))]
kin = np.r_[0, Gw**2, Gw**2]; E = np.sqrt(2 / L) * np.cos(np.outer(z, G)); v = 8 * np.pi / G**2
xplus = np.zeros(2 * Mw); xplus[0] = amp * n0 * np.sqrt(L / 2)
occ = lambda e, mu: T / (2 * np.pi) * np.logaddexp(0, (mu - e) / T)
def xc(x):
    rho = n0 + E @ x; assert rho.min() > 0
    out = libxc.eval_xc('LDA,VWN', rho, spin=0, deriv=2)
    return 2 * np.ravel(out[1][0]), 2 * np.ravel(out[2][0])
def ks(x, xfrozen=None):
    V = E @ (v * (x - xplus)) + xc(x if xfrozen is None else xfrozen)[0]
    e, U = np.linalg.eigh(np.diag(kin) + Bw.T @ (V[:, None] * Bw) * dz)
    mu = brentq(lambda m: occ(e, m).sum() - n0 * L, e[0] - 1, e[-1], xtol=1e-15)
    return e, Bw @ U, mu
def fmap(x, xfrozen=None):
    e, ph, mu = ks(x, xfrozen)
    return E.T @ (ph**2 @ occ(e, mu)) * dz - x
def dielectric(x):
    e, ph, mu = ks(x); N = occ(e, mu); de = e[:, None] - e[None, :]; near = abs(de) < 1e-6
    D = np.where(near, -expit((mu - (e[:, None] + e[None, :]) / 2) / T) / (2 * np.pi),
                 (N[:, None] - N[None, :]) / np.where(near, 1, de))
    pair = (ph[:, :, None] * ph[:, None, :]).reshape(Ng, -1).T @ E * dz
    s = np.diag(D) @ ((ph**2).T @ E * dz)
    chi = pair.T @ (D.ravel()[:, None] * pair) - np.outer(s, s) / np.trace(D)
    return np.eye(2 * Mw) - chi @ (np.diag(v) + E.T @ (xc(x)[1][:, None] * E) * dz)
W = tomp(np.diag(v)); pk = beta * G**2 / (G**2 + q0**2); PK = tomp(np.diag(pk))
nl = lambda x: tomp(fmap(tofl(x)))
nx, nf, _, _ = pulay(nl, tomp(xplus), PK, W, 6)
bx, _, _ = broyden(nl, tomp(xplus), PK, W, 6, 'multi')
nldev = max(gap(a, c) for a, c in zip(nx, bx))
assert nldev < 1e-10   # map evaluated in double precision
xst = tofl(nx[-1])
for _ in range(6): xst = xst + np.linalg.solve(dielectric(xst), fmap(xst))
assert abs(fmap(xst)).max() < 1e-12
A = dielectric(xst); h = 1e-4 / (v + 20); I = np.eye(2 * Mw)
fd = lambda fr: np.array([(fmap(xst - h[j] * I[j], fr) - fmap(xst + h[j] * I[j], fr)) / (2 * h[j]) for j in range(2 * Mw)]).T
fddev = (abs(fd(None) - A) / np.linalg.norm(A, axis=0)).max(); assert fddev < 1e-5
Crpa = np.sqrt(v)[:, None] * fd(xst) / np.sqrt(v)[None, :]
assert abs(Crpa - Crpa.T).max() < 1e-5 * abs(Crpa).max()
rpamin = np.linalg.eigvalsh((Crpa + Crpa.T) / 2).min(); assert rpamin > 1 - 1e-4
ev = np.linalg.eigvals(A); assert abs(ev.imag).max() < 1e-8 and ev.real.min() > 0
lmax = ev.real.max()
for fac, grows in ((0.95, False), (1.05, True)):
    r = A @ (xst - xplus); r0 = np.linalg.norm(r)
    for _ in range(2000): r = r - fac * 2 / lmax * (A @ r)
    assert (np.linalg.norm(r) > 1e3 * r0) if grows else (np.linalg.norm(r) < 1e-3 * r0)
assert bconst > 2 / lmax
Am = tomp(A); bm = dot(Am, tomp(xst)); x0 = tomp(xplus); runs, bnd = [], []
for p in (pk, np.full(2 * Mw, bconst)):
    o2 = linear_checks(Am, bm, x0, tomp(np.diag(p)), W, K, tomp(rng.normal(size=2 * Mw)))
    C = np.sqrt(v)[:, None] * A * (p / np.sqrt(v))[None, :]
    lam = np.linalg.eigvalsh((C + C.T) / 2).min(); sig = np.linalg.norm(C, 2); assert lam > 0
    worst = max(float(o2['rn'][k + 1] / o2['rn'][k]) for k in range(K))
    bound = np.sqrt(1 - (lam / sig)**2); assert worst <= bound
    Y = np.sqrt(v) * tofl(obj(o2['fs'][1:]) - obj(o2['fs'][:-1]))
    cond = np.linalg.cond(Y / np.linalg.norm(Y, axis=1)[:, None])
    runs.append(o2); bnd.append((lam, sig, bound, worst, cond))
sd = []
for s in (2e-3, 1e-3):
    xs0 = tomp(xst + s * (xplus - xst))
    d = pulay(nl, xs0, PK, W, 2)[2][2] - gmres(Am, bm, xs0, PK, W, 2)[0][2]
    sd.append(float(wnorm(d, W) / wnorm(xs0 - tomp(xst), W)))
assert 1.8 < sd[0] / sd[1] < 2.2

kF = (3 * np.pi**2 * n0)**(1 / 3); rho = n0 + E @ xst; ok = runs[0]
print(f"random 6x6: |A x_7 - b| = {term:.1e}, |G_3 - KKT minimiser| = {kktdev:.1e}")
print("stagnation 4x4: GMRES |r_k|, k=0..4 =", " ".join(f"{t:.6f}" for t in rn4))
print(f"stagnation 4x4: Anderson |fbar| after 20 steps = {stuck:.6f}")
print(f"inputs: rs = {rs} bohr, L = {L} bohr, a = {amp}, T = {T} Ry, grid = {Ng}")
print(f"inputs: Kerker beta = {beta}, q0 = {q0} 1/bohr, constant beta = {bconst}")
print(f"plane waves = {2*Mw+1}, Ecut = {kin.max():.4f} Ry, density harmonics = {2*Mw}")
print(f"n0 = {n0:.6f} 1/bohr^3, kF = {kF:.5f} 1/bohr, kTF = {np.sqrt(4*kF/np.pi):.5f} 1/bohr")
print(f"G1 = {G[0]:.5f} 1/bohr, v(G1) = {v[0]:.2f} Ry bohr^3, 1+kTF^2/G1^2 = {1+4*kF/np.pi/G[0]**2:.3f}")
print(f"mu = {ks(xst)[2]:.5f} Ry, n_min = {rho.min():.6f}, n_max = {rho.max():.6f} 1/bohr^3")
print(f"first harmonic: background {xplus[0]:.6f}, SCF {xst[0]:.6f} bohr^-5/2")
print(f"A vs finite differences, max relative deviation = {fddev:.1e}")
print(f"eigenvalues of A: min = {ev.real.min():.4f}, max = {lmax:.3f}, 2/max = {2/lmax:.5f}")
print(f"frozen-xc (RPA) symmetrised minimum eigenvalue = {rpamin:.5f}")
B = [float(dot(ok['fs'][i], dot(W, ok['fs'][j]))) for i, j in ((0, 0), (0, 1), (1, 1))]
print("Kerker B00 B01 B11 (Ry/bohr^2) =", " ".join(f"{t:.6e}" for t in B))
for k in (1, 2): print(f"Kerker alpha at k={k}:", " ".join(f"{float(t):.6f}" for t in ok['al'][k]))
for name, o2, bb in zip(("Kerker", "constant"), runs, bnd):
    print(f"{name}: relative W-norms  k, GMRES r_k, Anderson f_k, plain Broyden f_k")
    for k in range(K + 1):
        print(f"  {k:2d} " + " ".join(f"{float(t/o2['rn'][0]):.4e}" for t in
              (o2['rn'][k], wnorm(o2['fs'][k], W), wnorm(o2['fp'][k], W))))
    print(f"  lambda = {bb[0]:.4f}, sigma = {bb[1]:.4f}, bound = {bb[2]:.6f}, worst ratio = {bb[3]:.4f}")
    print("  max dev (bohr^-5/2): GMRES {:.0e}, multisecant {:.0e}, variable beta {:.0e}".format(*o2['dev']))
    print(f"  plain Broyden dev at x_3 = {gap(o2['xp'][3], o2['xs'][3]):.2e} bohr^-5/2, cond(dF scaled) = {bb[4]:.2e}")
print("nonlinear Kerker |f_k|/|f_0|:", " ".join(f"{float(wnorm(t, W)/wnorm(nf[0], W)):.1e}" for t in nf))
print(f"nonlinear Pulay vs multisecant, max dev = {nldev:.1e} bohr^-5/2")
print(f"nonlinear xbar_2 vs GMRES, relative: s=2e-3 {sd[0]:.3e}, s=1e-3 {sd[1]:.3e}, ratio {sd[0]/sd[1]:.3f}")
print("no test failed")
```

Printed output:

```
random 6x6: |A x_7 - b| = 1.6e-73, |G_3 - KKT minimiser| = 1.0e-15
stagnation 4x4: GMRES |r_k|, k=0..4 = 1.000000 0.707107 0.707107 0.577350 0.000000
stagnation 4x4: Anderson |fbar| after 20 steps = 0.707107
inputs: rs = 3.0 bohr, L = 60.0 bohr, a = 0.5, T = 0.02 Ry, grid = 96
inputs: Kerker beta = 0.8, q0 = 0.9 1/bohr, constant beta = 0.3
plane waves = 41, Ecut = 4.3865 Ry, density harmonics = 40
n0 = 0.008842 1/bohr^3, kF = 0.63972 1/bohr, kTF = 0.90251 1/bohr
G1 = 0.10472 1/bohr, v(G1) = 2291.83 Ry bohr^3, 1+kTF^2/G1^2 = 75.275
mu = -0.08374 Ry, n_min = 0.004445, n_max = 0.013236 1/bohr^3
first harmonic: background 0.024215, SCF 0.024069 bohr^-5/2
A vs finite differences, max relative deviation = 5.2e-10
eigenvalues of A: min = 0.9284, max = 71.784, 2/max = 0.02786
frozen-xc (RPA) symmetrised minimum eigenvalue = 1.00000
Kerker B00 B01 B11 (Ry/bohr^2) = 2.510226e-01 5.664167e-02 1.308650e-02
Kerker alpha at k=1: -0.288778 1.288778
Kerker alpha at k=2: 0.086140 -0.421949 1.335809
Kerker: relative W-norms  k, GMRES r_k, Anderson f_k, plain Broyden f_k
   0 1.0000e+00 1.0000e+00 1.0000e+00
   1 4.5018e-02 2.2833e-01 2.2833e-01
   2 2.7887e-03 1.3225e-02 1.3225e-02
   3 2.1094e-04 8.7068e-04 3.3596e-03
   4 1.8712e-05 7.3532e-05 2.5534e-04
   5 1.8761e-06 7.2791e-06 7.7066e-05
   6 2.0208e-07 7.9925e-07 8.0111e-06
   7 2.1771e-08 9.1828e-08 2.8085e-06
   8 2.1436e-09 1.0257e-08 3.6130e-07
   9 1.7556e-10 1.0221e-09 1.4087e-07
  10 1.0993e-11 8.3551e-11 2.0000e-08
  lambda = 0.4445, sigma = 0.8716, bound = 0.860212, worst ratio = 0.1077
  max dev (bohr^-5/2): GMRES 2e-77, multisecant 1e-77, variable beta 4e-61
  plain Broyden dev at x_3 = 2.83e-06 bohr^-5/2, cond(dF scaled) = 5.00e+07
constant: relative W-norms  k, GMRES r_k, Anderson f_k, plain Broyden f_k
   0 1.0000e+00 1.0000e+00 1.0000e+00
   1 7.1644e-03 2.0534e+01 2.0534e+01
   2 4.0611e-04 3.2342e-02 3.2342e-02
   3 8.2595e-05 5.4612e-04 1.4653e-01
   4 1.2151e-05 4.8694e-05 8.0943e-04
   5 1.5672e-06 2.4262e-06 1.2199e-03
   6 1.7711e-07 5.2261e-07 7.2350e-06
   7 1.8649e-08 8.2742e-08 3.2629e-06
   8 3.3615e-09 1.1215e-08 9.9249e-08
   9 2.4191e-10 2.2442e-09 4.5659e-08
  10 2.4632e-11 1.5892e-10 8.0314e-09
  lambda = 0.2784, sigma = 21.5353, bound = 0.999916, worst ratio = 0.2034
  max dev (bohr^-5/2): GMRES 5e-76, multisecant 2e-74, variable beta 3e-65
  plain Broyden dev at x_3 = 1.64e-04 bohr^-5/2, cond(dF scaled) = 3.02e+09
nonlinear Kerker |f_k|/|f_0|: 1.0e+00 2.2e-01 1.2e-02 1.1e-03 5.5e-04 2.9e-04 1.8e-04
nonlinear Pulay vs multisecant, max dev = 3.1e-81 bohr^-5/2
nonlinear xbar_2 vs GMRES, relative: s=2e-3 1.612e-05, s=1e-3 8.062e-06, ratio 2.000
no test failed
```
